# Direct transitions and photon momentum in valence photoemission from tungsten and aluminium: a program that tests the result

```python
# Direct-transition fraction and photon-momentum shift in valence photoemission.
# Claims under test (rigid orbitals, plane-wave final state K, photon momentum kappa,
# Q = K - kappa, harmonic lattice, phonon energies unresolved):
#   amplitude = (eps.K) phi(Q) sum_j exp(i(k-Q).R_j) exp(-iQ.u_j)
#   zero-phonon fraction, summed over a full band, = exp(-2W), 2W = Q^2 u2, u2 = <u_x^2>
#   centroid of a nearest-neighbour band = D eps(Q), D = exp(-2W(1-c)), c = <u_0 u_nn>/u2
#   mean recoil E_R = hbar^2 Q^2/2M;  Debye formulas for u2 and c.
# E: photon energy, E0: band bottom below E_F, PHI: work function, Th: Debye temperature.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence, sici
from pyscf.data import elements

rng = np.random.default_rng(7)
HC = sc.hbar * sc.c / sc.e * 1e10            # eV Angstrom
MC2 = sc.m_e * sc.c**2 / sc.e                # eV
H2K = sc.hbar**2 / (sc.atomic_mass * sc.k) * 1e20   # K Angstrom^2 u
KB = sc.k / sc.e
E0, PHI = 10.0, 4.0

# ---- matrix element by 2D quadrature: chain along x, photon along x, polarization z
ns, s, h = 12, 0.15, 0.02
X, Z = np.meshgrid(np.arange(-2, ns + 1, h), np.arange(-2, 2, h), indexing="ij")
kz = 2 * np.pi * np.fft.fftfreq(Z.shape[1], h)
R = np.arange(ns)
def m_quad(k, kap, Kx, Kz, u):
    psi = sum(np.exp(1j * k * j - ((X - j - u[j, 0])**2 + (Z - u[j, 1])**2) / (2 * s * s)) for j in R)
    pz = np.fft.ifft(kz * np.fft.fft(psi, axis=1), axis=1)
    return h * h * np.sum(np.exp(-1j * (Kx * X + Kz * Z) + 1j * kap * X) * pz)
def m_form(k, kap, Kx, Kz, u, qx_disp):
    Qx = Kx - kap
    env = Kz * 2 * np.pi * s * s * np.exp(-s * s * (Qx**2 + Kz**2) / 2)
    return env * np.sum(np.exp(1j * (k - Qx) * R - 1j * (qx_disp * u[:, 0] + Kz * u[:, 1])))
k, kap, Kz = 2 * np.pi / ns, 2 * np.pi * 3 / ns, 9.0
Kx = k + kap + 2 * np.pi
u = 0.1 * rng.standard_normal((ns, 2))
mq = m_quad(k, kap, Kx, Kz, u)
err_m = abs(mq / m_form(k, kap, Kx, Kz, u, Kx - kap) - 1)
assert err_m < 1e-8
assert abs(mq / m_form(k, kap, Kx, Kz, u, Kx) - 1) > 1e-3
on = abs(m_quad(k, kap, Kx, Kz, 0 * u))
off = abs(m_quad(k, kap, k + 2 * np.pi, Kz, 0 * u))
assert off < 1e-9 * on

# ---- Bloch identity and recoil sum rule by grid diagonalization (hbar = M = omega = 1)
x = np.linspace(-12, 12, 301); dx = x[1] - x[0]
d = np.subtract.outer(np.arange(301), np.arange(301))
Tm = np.where(d == 0, np.pi**2 / 6, (-1.0)**d / np.maximum(d * d, 1)) / dx**2
def osc(V, Tt, q):
    e, v = np.linalg.eigh(Tm + np.diag(V))
    p = np.exp(-(e - e[0]) / Tt); p /= p.sum()
    U = v.T @ (np.exp(1j * q * x)[:, None] * v)
    rec = np.sum(np.abs(U)**2 * np.subtract.outer(e, e) * p[None, :])
    return (p @ np.diag(U)).real, p @ ((v**2).T @ x**2), rec
q0, T0 = 2.5, 1.5
bh, x2h, rh = osc(x**2 / 2, T0, q0)
ba, x2a, ra = osc(x**2 / 2 + 0.5 * x**4, T0, q0)
assert abs(bh - np.exp(-q0**2 / np.tanh(0.5 / T0) / 4)) < 1e-8
assert abs(rh - q0**2 / 2) < 1e-6 and abs(ra - q0**2 / 2) < 1e-6
assert abs(ba / np.exp(-q0**2 * x2a / 2) - 1) > 0.01

# ---- 8^3 simple cubic lattice: diagonalized band and phonons, sampled displacements
L, nsamp, Tl = 8, 4000, 1.0
N = L**3
ix, iy, iz = [a.ravel() for a in np.meshgrid(*[np.arange(L)] * 3, indexing="ij")]
A = np.zeros((N, N)); site = np.arange(N)
for dd in ((1, 0, 0), (0, 1, 0), (0, 0, 1)):
    nb = ((ix + dd[0]) % L * L + (iy + dd[1]) % L) * L + (iz + dd[2]) % L
    A[site, nb] = 1; A[nb, site] = 1
Eb, Vb = np.linalg.eigh(-A)
w2, Vp = np.linalg.eigh(6 * np.eye(N) - A)
w = np.sqrt(w2[1:])
xi = Vp[:, 1:] @ (np.sqrt(0.5 / w / np.tanh(w / (2 * Tl)))[:, None] * rng.standard_normal((N - 1, nsamp)))
cq = [np.cos(2 * np.pi * a[1:] / L) for a in (ix, iy, iz)]
wq = np.sqrt(6 - 2 * sum(cq)); vq = 0.5 / wq / np.tanh(wq / (2 * Tl))
C0, C1 = vq.sum() / N, (vq * cq[0]).sum() / N
Ql = 2 * np.pi * (3 + 1 / L); epsQ = -2 * (np.cos(Ql) + 2)
shell = np.abs(Eb - epsQ) < 1e-8
lev, inv, deg = np.unique(np.round(Eb, 6), return_inverse=True, return_counts=True)
latt = []
for tw in (np.log(2), np.log(10), 12.0):
    dph = np.sqrt(tw / C0) * xi
    ph = Ql * ix[:, None] + dph
    a = (Vb.T @ np.cos(ph) - 1j * (Vb.T @ np.sin(ph))) / np.sqrt(N)
    am = np.abs(a.mean(axis=1))**2
    se_f = 2 * np.exp(-tw / 2) * np.cos(dph).mean(axis=0).std() / np.sqrt(nsamp)
    assert abs(am[shell].sum() - np.exp(-tw)) < 5 * se_f + 1 / nsamp   # 1/nsamp: noise bias
    assert am[~shell].sum() < 3 / nsamp
    P = np.abs(a)**2
    cen = Eb @ P; se = cen.std() / np.sqrt(nsamp)
    D = np.exp(-tw * (1 - C1 / C0))
    assert abs(cen.mean() - D * epsQ) < 5 * se
    tv = 0.5 * np.abs(np.bincount(inv, P.mean(axis=1)) - deg / N).sum()
    if tw < 5:
        assert abs(cen.mean() - np.exp(-tw) * epsQ) > 10 * se and tv > 0.05
    else:
        assert tv < 0.02
    latt.append((tw, am[shell].sum(), np.exp(-tw), cen.mean() / epsQ, D, tv))

# ---- materials and Debye model
mats = {}
for nm, zz, a0, prim in (("W", 74, 3.2, [[-1, 1, 1], [1, -1, 1], [1, 1, -1]]),
                         ("Al", 13, 4.0, [[0, 1, 1], [1, 0, 1], [1, 1, 0]])):
    Ap = 0.5 * a0 * np.array(prim, float); B = 2 * np.pi * np.linalg.inv(Ap).T
    n3 = np.array([(i, j, l) for i in range(-2, 3) for j in range(-2, 3) for l in range(-2, 3)])
    G = n3 @ B; G = G[G[:, 0] > 1e-9]
    zb = np.min((G**2).sum(1) / (2 * G[:, 0]))
    assert abs(zb - 2 * np.pi / a0) < 1e-12
    assert abs(np.sort(np.linalg.norm(n3 @ Ap, axis=1))[1] - np.linalg.norm(Ap[0])) < 1e-12
    qD = (6 * np.pi**2 / abs(np.linalg.det(Ap)))**(1 / 3)
    mats[nm] = dict(M=float(elements.MASSES[zz]), a=a0, Ap=Ap, B=B, n3=n3, zb=zb, qD=qD,
                    nn=Ap[0], y=qD * np.linalg.norm(Ap[0]))
def u2(M, Th, T):
    xx = Th / T
    I = np.pi**2 / 6 + xx * np.log1p(-np.exp(-xx)) - spence(1 - np.exp(-xx))
    return 3 * H2K / (M * Th) * (I / xx**2 + 0.25)
def corr(m, Th, T):
    f = lambda t: t / np.tanh(t * Th / (2 * T)) * np.sinc(t * m["y"] / np.pi)
    return 1.5 * H2K / (m["M"] * Th) * quad(f, 1e-12, 1, limit=200)[0] / u2(m["M"], Th, T)
ng = 120
g = (np.arange(ng) + 0.5) / ng
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
t = np.sqrt(gx**2 + gy**2 + gz**2); ins = t < 1
t, gx, gy, gz = t[ins], gx[ins], gy[ins], gz[ins]
for m in mats.values():
    r = m["qD"] * m["nn"]
    cs = np.cos(gx * r[0]) * np.cos(gy * r[1]) * np.cos(gz * r[2])
    for T in (30.0, 300.0):
        mode = H2K / (2 * m["M"] * 400.0 * t) / np.tanh(t * 400.0 / (2 * T))
        # midpoint sum of the 1/q^2 singularity errs by about 0.44/ng
        assert abs(mode.mean() / u2(m["M"], 400.0, T) - 1) < 0.01
        assert abs((mode * cs).mean() / mode.mean() - corr(m, 400.0, T)) < 0.01
    y = m["y"]
    assert abs(corr(m, 400.0, 2e4) - sici(y)[0] / y) < 1e-4
    assert abs(corr(m, 400.0, 1.0) - 2 * (1 - np.cos(y)) / y**2) < 1e-3

# ---- kinematics, kappa perpendicular to K
Kof = lambda T: np.sqrt(T * T + 2 * MC2 * T) / HC
Q2 = lambda E: Kof(E + E0)**2 + (E / HC)**2
ER = lambda E, M: H2K * KB * Q2(E) / (2 * M)
Kroot = brentq(lambda K: np.hypot(HC * K, MC2) - MC2 - 6010.0, 1, 100, xtol=1e-12)
assert abs(Kroot / Kof(6010.0) - 1) < 1e-8
assert abs(6000 / HC / Kof(6000.0) / np.sqrt(6000 / (2 * MC2)) - 1) < 6000 / (2 * MC2)
for m in mats.values():
    assert abs(Q2(6e3) * u2(m["M"], 400., 1.) / (1.5 * ER(6e3, m["M"]) / (KB * 400)) - 1) < 1e-4
    assert abs(Q2(6e3) * u2(m["M"], 400., 1e4) / (6 * ER(6e3, m["M"]) * 1e4 / (KB * 400**2)) - 1) < 1e-4
def cross(f, ueff):
    E = brentq(lambda e: np.exp(-Q2(e) * ueff) - f, 1.0, 2e5)
    est = HC**2 * np.log(1 / f) / (2 * MC2 * ueff) - E0
    assert abs(est - E) < 1.2 * (E + E0)**2 / MC2     # neglected relativistic and kappa^2 terms
    return E, est

print(f"1/(hbar c) = {1e3/HC:.4f} 1/A per keV; 2m/hbar^2 = {2*MC2/HC**2:.4f} 1/(A^2 eV); mc^2 = {MC2:.0f} eV")
print(f"hbar^2/(u kB) = {H2K:.2f} K A^2; model E0 = {E0:.0f} eV, work function = {PHI:.0f} eV")
print(f"quadrature/formula amplitude: rel err {err_m:.0e}; unshifted/shifted peak {off/on:.0e}")
print(f"oscillator (q={q0}, T={T0}): harmonic <e^iqx> {bh:.5f}, recoil {rh:.4f} (natural units)")
print(f"quartic: <e^iqx> {ba:.4f} vs Gaussian {np.exp(-q0**2*x2a/2):.4f}, recoil {ra:.4f}")
print(f"8^3 lattice, c = {C1/C0:.3f}: 2W, coherent, exp(-2W), centroid/eps, D, sampled distance to DOS (last row: sampling noise)")
for row in latt:
    print("  " + " ".join(f"{v:7.4f}" for v in row))
cases = [(nm, T) for nm in mats for T in (30.0, 300.0)]
for nm, m in mats.items():
    y = m["y"]
    print(f"{nm}: M={m['M']:.2f} u, a~{m['a']} A (rough), 2pi/a={m['zb']:.3f} 1/A, qD={m['qD']:.3f} 1/A,"
          f" qD*R={y:.3f}, c hot {sici(y)[0]/y:.3f} cold {2*(1-np.cos(y))/y**2:.3f}")
U = {(nm, T): u2(mats[nm]["M"], 400.0, T) for nm, T in cases}
Cc = {(nm, T): corr(mats[nm], 400.0, T) for nm, T in cases}
for c in cases:
    print(f"{c[0]} T={c[1]:.0f} K, Theta~400 K (rough): u2={U[c]*1e3:.3f}e-3 A^2, c={Cc[c]:.3f}")
Es = (100., 200., 500., 1000., 3000., 6000.)
print("E/eV  K  kappa  Q (1/A) | shift/deg | kappa/(2pi/a) W Al | E_R/meV W Al")
for E in Es:
    kp = E / HC
    print(f"{E:5.0f} {Kof(E+E0):6.2f} {kp:.3f} {np.sqrt(Q2(E)):6.2f} | {np.degrees(np.arcsin(kp/Kof(E-PHI))):.2f}"
          f" | {kp/mats['W']['zb']:.3f} {kp/mats['Al']['zb']:.3f}"
          f" | {1e3*ER(E,mats['W']['M']):.1f} {1e3*ER(E,mats['Al']['M']):.1f}")
print("E/eV  2W [W30 W300 Al30 Al300] | exp(-2W) [same order]")
for E in Es:
    print(f"{E:5.0f} " + " ".join(f"{Q2(E)*U[c]:.3f}" for c in cases) + " | "
          + " ".join(f"{np.exp(-Q2(E)*U[c]):.3g}" for c in cases))
print("E/eV  D = exp(-2W(1-c)) [W30 W300 Al30 Al300]")
for E in Es:
    print(f"{E:5.0f} " + " ".join(f"{np.exp(-Q2(E)*U[c]*(1-Cc[c])):.3g}" for c in cases))
print("marker energies/eV: exp(-2W)=0.5, exp(-2W)=0.1 (linear estimate), D=0.1")
for Th in (400.0, 300.0):
    for nm, T in cases:
        uu, cc = u2(mats[nm]["M"], Th, T), corr(mats[nm], Th, T)
        e1 = cross(0.1, uu)
        print(f"{nm} T={T:.0f} K Theta={Th:.0f} K u2={uu*1e3:.3f}e-3 A^2 c={cc:.3f}: {cross(0.5,uu)[0]:.0f},"
              f" {e1[0]:.0f} ({e1[1]:.0f}), {cross(0.1,uu*(1-cc))[0]:.0f}")
for nm, m in mats.items():
    print(f"{nm}: T=0 ceiling exp(-2W) at 6 keV = {np.exp(-1.5*ER(6e3,m['M'])/(KB*400)):.3g};"
          f" kappa=0.1*2pi/a at {0.1*m['zb']*HC:.0f} eV; 2pi/a spans"
          f" {np.degrees(np.arcsin(m['zb']/Kof(6e3-PHI))):.2f} deg at 6 keV")
m = mats["Al"]
for E in (100., 1000.):
    Qv = np.array([-E / HC, 0, Kof(E + E0)])
    Gs = (np.round(m["Ap"] @ Qv / (2 * np.pi)) + m["n3"]) @ m["B"]
    Gn = Gs[np.argmin(np.linalg.norm(Gs - Qv, axis=1))]
    print(f"Al 300 K {E:.0f} eV [001]: Q^2={Qv@Qv:.1f}, G^2={Gn@Gn:.1f} 1/A^2;"
          f" exp(-Q^2u2)={np.exp(-Qv@Qv*U['Al',300.0]):.3f}, exp(-G^2u2)={np.exp(-Gn@Gn*U['Al',300.0]):.3f}")
print("PASS")
```

Printed output:

```
1/(hbar c) = 0.5068 1/A per keV; 2m/hbar^2 = 0.2625 1/(A^2 eV); mc^2 = 510999 eV
hbar^2/(u kB) = 48.51 K A^2; model E0 = 10 eV, work function = 4 eV
quadrature/formula amplitude: rel err 3e-15; unshifted/shifted peak 6e-17
oscillator (q=2.5, T=1.5): harmonic <e^iqx> 0.00775, recoil 3.1250 (natural units)
quartic: <e^iqx> 0.1535 vs Gaussian 0.2137, recoil 3.1250
8^3 lattice, c = 0.197: 2W, coherent, exp(-2W), centroid/eps, D, sampled distance to DOS (last row: sampling noise)
   0.6931  0.5004  0.5000  0.5733  0.5731  0.5099
   2.3026  0.1002  0.1000  0.1579  0.1573  0.1290
  12.0000  0.0000  0.0000  0.0003  0.0001  0.0012
W: M=183.84 u, a~3.2 A (rough), 2pi/a=1.963 1/A, qD=1.535 1/A, qD*R=4.253, c hot 0.401 cold 0.160
Al: M=26.98 u, a~4.0 A (rough), 2pi/a=1.571 1/A, qD=1.547 1/A, qD*R=4.375, c hot 0.384 cold 0.139
W T=30 K, Theta~400 K (rough): u2=0.513e-3 A^2, c=0.187
W T=300 K, Theta~400 K (rough): u2=1.556e-3 A^2, c=0.385
Al T=30 K, Theta~400 K (rough): u2=3.496e-3 A^2, c=0.167
Al T=300 K, Theta~400 K (rough): u2=10.604e-3 A^2, c=0.367
E/eV  K  kappa  Q (1/A) | shift/deg | kappa/(2pi/a) W Al | E_R/meV W Al
  100   5.37 0.051   5.37 | 0.58 | 0.026 0.032 | 0.3 2.2
  200   7.42 0.101   7.43 | 0.81 | 0.052 0.065 | 0.6 4.3
  500  11.57 0.253  11.58 | 1.27 | 0.129 0.161 | 1.5 10.4
 1000  16.29 0.507  16.30 | 1.80 | 0.258 0.323 | 3.0 20.6
 3000  28.15 1.520  28.19 | 3.10 | 0.774 0.968 | 9.0 61.6
 6000  39.83 3.041  39.95 | 4.38 | 1.549 1.936 | 18.1 123.6
E/eV  2W [W30 W300 Al30 Al300] | exp(-2W) [same order]
  100 0.015 0.045 0.101 0.306 | 0.985 0.956 0.904 0.736
  200 0.028 0.086 0.193 0.585 | 0.972 0.918 0.825 0.557
  500 0.069 0.209 0.468 1.421 | 0.934 0.812 0.626 0.242
 1000 0.136 0.413 0.929 2.816 | 0.873 0.661 0.395 0.0598
 3000 0.408 1.237 2.778 8.426 | 0.665 0.29 0.0622 0.000219
 6000 0.819 2.484 5.579 16.923 | 0.441 0.0834 0.00378 4.47e-08
E/eV  D = exp(-2W(1-c)) [W30 W300 Al30 Al300]
  100 0.988 0.973 0.919 0.824
  200 0.977 0.949 0.852 0.691
  500 0.946 0.88 0.677 0.407
 1000 0.895 0.775 0.462 0.168
 3000 0.718 0.467 0.099 0.00484
 6000 0.514 0.217 0.00961 2.24e-05
marker energies/eV: exp(-2W)=0.5, exp(-2W)=0.1 (linear estimate), D=0.1
W T=30 K Theta=400 K u2=0.513e-3 A^2 c=0.187: 5087, 16553 (17089), 20232
W T=300 K Theta=400 K u2=1.556e-3 A^2 c=0.385: 1681, 5566 (5627), 8994
Al T=30 K Theta=400 K u2=3.496e-3 A^2 c=0.167: 744, 2487 (2500), 2987
Al T=300 K Theta=400 K u2=10.604e-3 A^2 c=0.367: 239, 816 (817), 1295
W T=30 K Theta=300 K u2=0.703e-3 A^2 c=0.205: 3719, 12178 (12468), 15235
W T=300 K Theta=300 K u2=2.711e-3 A^2 c=0.392: 962, 3206 (3226), 5256
Al T=30 K Theta=300 K u2=4.790e-3 A^2 c=0.186: 541, 1815 (1821), 2229
Al T=300 K Theta=300 K u2=18.473e-3 A^2 c=0.374: 133, 464 (465), 748
W: T=0 ceiling exp(-2W) at 6 keV = 0.454; kappa=0.1*2pi/a at 387 eV; 2pi/a spans 2.83 deg at 6 keV
Al: T=0 ceiling exp(-2W) at 6 keV = 0.00461; kappa=0.1*2pi/a at 310 eV; 2pi/a spans 2.26 deg at 6 keV
Al 300 K 100 eV [001]: Q^2=28.9, G^2=39.5 1/A^2; exp(-Q^2u2)=0.736, exp(-G^2u2)=0.658
Al 300 K 1000 eV [001]: Q^2=265.6, G^2=246.7 1/A^2; exp(-Q^2u2)=0.060, exp(-G^2u2)=0.073
PASS
```
